\section*{Sampling error of dipole fluctuations and the Kirkwood factor}

\section{Independent snapshots}

Suppose that the total dipole $\mathbf M$ of a liquid sample is recorded $n$ times, at moments so far apart that the records are independent. Each Cartesian component $m$ is Gaussian with mean zero and variance $s^2$, and the three components are independent. How well does the average of $|\mathbf M|^2$ over the records give the true value $3s^2$?

For a Gaussian variable, integration by parts gives $\langle m f(m)\rangle=s^2\langle f'(m)\rangle$. With $f=m^3$,
\begin{equation}
\langle m^4\rangle=3s^2\langle m^2\rangle=3s^4,\qquad
\mathrm{Var}(m^2)=3s^4-s^4=2s^4 .
\end{equation}
Variances of independent components add, so $|\mathbf M|^2$ has variance $6s^4$. Averaging $n$ independent records divides this by $n$. The squared relative error is therefore
\begin{equation}
\frac{6s^4/n}{(3s^2)^2}=\frac{2}{3n}.
\label{eq:snap}
\end{equation}
The 2 comes from the Gaussian fourth moment and the 3 from the number of components.

A simulation yields a continuous record of length $T$ instead. Let each component have the normalized correlation function $\rho(t)=e^{-|t|/\tau}$. To estimate the number of independent records, note that the quantity being averaged is the square of the dipole. If its correlation is $\rho^2=e^{-2|t|/\tau}$, as will be shown, the area under it, over positive and negative $t$, is $\tau$. One independent record then costs a time $\tau$, so $n\approx T/\tau$ and
\begin{equation}
\boxed{\;\frac{\delta\langle|\mathbf M|^2\rangle}{\langle|\mathbf M|^2\rangle}
\approx\sqrt{\frac{2\tau}{3T}}\;,\qquad T\gg\tau .}
\label{eq:law}
\end{equation}
Here $\delta$ denotes one standard error, and $T$ stands in the denominator together with the 3.

\section{Derivation for a continuous run}

The assumptions are these. The run is stationary and in equilibrium. The values of $\mathbf M$ at any set of times are jointly Gaussian with zero mean. The components are independent, with equal variance $s^2$ and common correlation function $\rho$. The time $\tau$ belongs to the total dipole under the boundary conditions of the simulation, not to a single molecule. The estimator is
\begin{equation}
Q=\frac1T\int_0^T|\mathbf M(t)|^2\,dt,\qquad \langle Q\rangle=3s^2 .
\end{equation}

\subsection{Memory of the square}

Take one component at two times, $m=m(0)$ and $m'=m(t)$, and write $m'=\rho m+r$. The remainder $r$ is uncorrelated with $m$, because $\langle mr\rangle=\rho s^2-\rho s^2=0$. For jointly Gaussian variables this makes it independent of $m$. Its variance is $s^2(1-\rho^2)$. Hence
\begin{align}
\langle m^2m'^2\rangle
&=\rho^2\langle m^4\rangle+2\rho\langle m^3\rangle\langle r\rangle
+\langle m^2\rangle\langle r^2\rangle\nonumber\\
&=3\rho^2s^4+0+(1-\rho^2)s^4=s^4(1+2\rho^2),
\end{align}
and subtraction of $\langle m^2\rangle\langle m'^2\rangle=s^4$ leaves
\begin{equation}
\mathrm{Cov}(m^2,m'^2)=2s^4\rho^2(t)=2s^4e^{-2|t|/\tau}.
\label{eq:pair}
\end{equation}
The square forgets twice as fast as the dipole, because its covariance contains two factors of $\rho$.

\subsection{The double time average}

The variance of a time average is the double time average of the covariance. Summed over three components,
\begin{equation}
\mathrm{Var}\,Q=6s^4A,\qquad
A=\frac1{T^2}\int_0^T\!\!\int_0^T e^{-2|t-t'|/\tau}\,dt\,dt' .
\end{equation}
Pairs of times with separation between $u$ and $u+du$ fill an area $2(T-u)\,du$ of the square. With $v=u/\tau$ and $x=T/\tau$,
\begin{align}
A&=\frac2x\int_0^x\Bigl(1-\frac vx\Bigr)e^{-2v}\,dv\nonumber\\
&=\frac{1-e^{-2x}}x-\frac2{x^2}\Bigl[\frac14-e^{-2x}\Bigl(\frac x2+\frac14\Bigr)\Bigr]\nonumber\\
&=\frac1x-\frac{1-e^{-2x}}{2x^2}.
\label{eq:A}
\end{align}
In the last step the two terms $\mp e^{-2x}/x$ cancel. Division by $(3s^2)^2$ gives
\begin{equation}
\frac{\mathrm{Var}\,Q}{\langle Q\rangle^2}=\frac23A .
\end{equation}

For a long run $A\approx1/x-1/(2x^2)$, which gives (\ref{eq:law}) times $1-1/(4x)$. For a very short run, $1-e^{-2x}=2x-2x^2+\tfrac43x^3-\dots$ gives $A=1-\tfrac23x+\dots$. The squared relative error then tends to $2/3$, which is (\ref{eq:snap}) for a single snapshot. The long-run law would diverge there and must not be used.

\subsection{Subtracting the run mean}

Symmetry makes $\langle\mathbf M\rangle=0$ without a field, but the fluctuation can also be computed after subtraction of the run mean. For one component with run mean $\bar m$,
\begin{equation}
\frac1T\int_0^T(m-\bar m)^2dt=\frac1T\int_0^Tm^2dt-\bar m^2 .
\end{equation}
The expectation is lowered by $\langle\bar m^2\rangle=s^2D$, where $D$ is the double average of $e^{-|t-t'|/\tau}$:
\begin{align}
D&=\frac2x\int_0^x\Bigl(1-\frac vx\Bigr)e^{-v}dv\nonumber\\
&=\frac2x(1-e^{-x})-\frac2{x^2}\bigl[1-(1+x)e^{-x}\bigr]\nonumber\\
&=\frac2x-\frac{2(1-e^{-x})}{x^2}.
\end{align}
The relative bias is $-D\approx-2\tau/T$. It falls as $1/T$, while the random error falls as $1/\sqrt T$.

The spread changes too. The centred component has covariance $s^2K_c$, with
\begin{align}
K_c(t,t')&=e^{-|t-t'|/\tau}-g(t)-g(t')+D,\\
g(t)&=\frac1x\bigl(2-e^{-t/\tau}-e^{-(T-t)/\tau}\bigr),
\end{align}
where $g$ is the average of the exponential over $t'$. The regression argument also holds for unequal variances $a,b$ and covariance $c$: it gives $3c^2+a(b-c^2/a)-ab=2c^2$ for the covariance of the squares. Thus $A$ is replaced by the double average of $K_c^2$. Let $B$ be the time average of $g^2$. The squares of the four terms of $K_c$ give $A+2B+D^2$. The cross terms of the exponential with the two $g$ give $-4B$, and that with $D$ gives $2D^2$. The product of the two $g$ gives $2D^2$, and their products with $D$ give $-4D^2$. The sum is
\begin{equation}
A_c=A-2B+D^2 .
\end{equation}
Squaring $g$ and averaging each exponential over the run,
\begin{equation}
B=\frac1{x^2}\Bigl[4-\frac{8(1-e^{-x})}x+\frac{1-e^{-2x}}x+2e^{-x}\Bigr].
\end{equation}
For large $x$ both $B$ and $D^2$ begin with $4/x^2$, so
\begin{equation}
A_c=\frac1x-\frac1{2x^2}-\frac8{x^2}+\frac4{x^2}+\dots
=\frac1x-\frac9{2x^2}+\dots
\end{equation}
The leading law is unchanged.

For three equal components the smaller spread is no gain. Adding the squared bias $4/x^2$ to $\tfrac23A_c$ gives a relative mean square error $2/(3x)+1/x^2$. With the known zero mean it is $2/(3x)-1/(3x^2)$, which is smaller at this order. For a single component the order is reversed: the variance is $2A_c$ instead of $\tfrac23A_c$, and the relative mean square error is $2/x-5/x^2$ with the run mean subtracted, against $2/x-1/x^2$ with the known zero mean.

\subsection{Stored samples}

If the dipole is stored at intervals $d$, there are $n=T/d$ values. For $T\gg\tau$ and $n\gg1$ the end effects are negligible, and with $q=e^{-d/\tau}$
\begin{equation}
A\to\frac1n\sum_{k=-\infty}^{\infty}q^{2|k|}
=\frac1n\,\frac{1+q^2}{1-q^2}=\frac dT\coth\frac d\tau .
\end{equation}
For $d\ll\tau$ this is $\tau/T$: denser storage does not beat the limit set by the dynamics. For $d\gg\tau$ it is $1/n$, the case of independent snapshots. At $d=\tau$ the error exceeds that of the continuous record by the factor $\sqrt{\coth1}=1.146$.

\section{Where the factor changes}

\subsection{Unequal components}

Let the components have variances $S_a$ but the same $\tau$. Then $\mathrm{Var}\,Q=2(\tau/T)\sum_aS_a^2$ to leading order, and
\begin{equation}
\frac{\mathrm{Var}\,Q}{\langle Q\rangle^2}
=\frac{2\tau}{T}\,\frac{\sum_aS_a^2}{\bigl(\sum_aS_a\bigr)^2}.
\label{eq:aniso}
\end{equation}
Equal variances give the factor $1/3$. A single fluctuating component gives 1, so its relative error is larger by $\sqrt3$. Variances in the ratio $4:1:1$ give $18/36=1/2$.

\subsection{Other correlation functions}

If $\rho$ is not exponential but $\rho^2$ is integrable, (\ref{eq:pair}) still gives $\mathrm{Cov}=2s^4\rho^2$, and for long runs $\tau$ is replaced by
\begin{equation}
\tau_2=2\int_0^\infty\rho^2(t)\,dt .
\end{equation}
For $\rho=we^{-t/\tau_a}+(1-w)e^{-t/\tau_b}$ the integral is
\begin{equation}
\tau_2=w^2\tau_a+(1-w)^2\tau_b+\frac{4w(1-w)\tau_a\tau_b}{\tau_a+\tau_b}.
\end{equation}
For $\tau_a\gg\tau_b$, a slow part of small weight $w$ raises $\tau_2$ above $\tau_b$ by about $w^2\tau_a+2w\tau_b$. The first term dominates once $\tau_a$ is much longer than $\tau_b/w$. The run must also be long compared with that slow time.

\subsection{Gaussian values without Gaussian dynamics}

A Gaussian histogram of $\mathbf M$ is not sufficient. Consider a dipole that stays constant and is redrawn from the same Gaussian distribution at random moments, with rate $1/\tau$. The probability of no redraw in a time $t$ is $p=e^{-t/\tau}$. With probability $p$ the two values coincide; otherwise they are independent. Therefore
\begin{align}
\langle mm'\rangle&=ps^2,\\
\langle m^2m'^2\rangle&=3ps^4+(1-p)s^4=s^4(1+2p).
\end{align}
The dipole correlation function is the same exponential as before, but the covariance of the squares is $2s^4p$ instead of $2s^4p^2$. Different components contribute no cross term: coinciding values have independent components, and redrawn values are independent altogether. The area under $p$ is $2\tau$, not $\tau$. The squared relative error becomes $4\tau/(3T)$, and the error is larger by $\sqrt2$. A system that rests in long-lived configurations and jumps between them can resemble this model. For such a system the correlation function of $|\mathbf M|^2$ itself should be computed.

\section{Comparison with simulated runs}

The Gaussian process can be generated by $m_{k+1}=qm_k+s\sqrt{1-q^2}\,z_k$, with independent standard normal $z_k$. This keeps the variance $s^2$ and multiplies the correlation by $q$ per step. With $d=0.1\tau$ and 1000 steps, $T=100\tau$. The table gives the standard deviation of $Q$ over 20\,000 such runs, relative to the true mean, and the same quantity for the redraw process.

\begin{center}
\begin{tabular}{lcc}
Case & Leading law & Simulation\\
Three equal components & 8.16\% & 8.22\%\\
One component & 14.14\% & 14.08\%\\
Variances $4:1:1$ & 10.00\% & 10.01\%\\
Redraw process & $\sqrt2\times8.16\%$ & 11.42\%
\end{tabular}
\end{center}

A standard deviation estimated from $R$ nearly Gaussian values has a relative uncertainty of about $1/\sqrt{2R}$, here 0.5\%. The first entry lies 0.7\% above the law, which is compatible with this scatter. Subtraction of the run mean gave a bias of $-2.01\%$, against $-D=-1.98\%$.

The two processes differ where the derivation says they should. At lag $\tau$ the sampled dipole correlations were 0.368 and 0.377, both near $e^{-1}=0.368$. The covariance of the squares, divided by $2s^4$, was 0.137 for the Gaussian process, near $e^{-2}=0.135$, and 0.388 for the redraw process, again near $e^{-1}$.

The finite-run formulas show how soon the law applies. The ratios of $\sqrt{2A/3}$ and $\sqrt{2A_c/3}$ to (\ref{eq:law}) are 0.9747 and 0.7836 at $T=10\tau$, and 0.9975 and 0.9775 at $T=100\tau$. The second ratio refers to the spread alone, relative to the true variance; it does not include the bias.

\section{From the variance to the Kirkwood factor}

\subsection{Permittivity with conducting boundaries}

With conducting boundaries there is no depolarizing field from the outer surface, and a dipole component along the macroscopic field $E$ has the extra energy $-mE$. At temperature $\Theta$ its distribution is proportional to
\begin{equation}
\exp\Bigl(-\frac{m^2}{2s^2}+\frac{mE}{k_B\Theta}\Bigr)
\propto\exp\Bigl[-\frac1{2s^2}\Bigl(m-\frac{s^2E}{k_B\Theta}\Bigr)^2\Bigr].
\end{equation}
The mean moment is $s^2E/(k_B\Theta)$, and it equals $\varepsilon_0(\varepsilon-1)VE$. Since $s^2=\langle|\mathbf M|^2\rangle/3$,
\begin{equation}
\varepsilon-1=\frac{\langle|\mathbf M|^2\rangle}{3\varepsilon_0Vk_B\Theta}.
\label{eq:eps}
\end{equation}
At fixed $V$ and $\Theta$, the relative error of $\varepsilon-1$ is that of the variance. This holds for rigid, nonpolarizable molecules, whose permittivity has no electronic part.

For $N$ molecules of dipole $\mu$ define
\begin{equation}
G=\frac{\langle|\mathbf M|^2\rangle}{N\mu^2},\qquad
\lambda=\frac{N\mu^2}{3\varepsilon_0Vk_B\Theta},\qquad
\varepsilon=1+\lambda G .
\end{equation}

\subsection{A sphere in its own medium}

The Kirkwood factor $g_K$ is the same ratio for a macroscopic sphere embedded in an infinite medium of permittivity $\varepsilon$. Its permanent moment couples to the field in an empty cavity of radius $a$. The reaction of the medium to the moment itself belongs to the field-free energy. Far away the field is $E$. The potential is $-E_cr\cos\theta$ inside and $(-Er+b/r^2)\cos\theta$ outside. Continuity of the potential and of the normal displacement requires
\begin{equation}
E_c=E-\frac b{a^3},\qquad E_c=\varepsilon\Bigl(E+\frac{2b}{a^3}\Bigr).
\end{equation}
Inserting $b/a^3=E-E_c$ gives $E_c=\varepsilon(3E-2E_c)$, so $E_c=3\varepsilon E/(2\varepsilon+1)$. Linear response to $E_c$ must produce the same polarization $\varepsilon_0(\varepsilon-1)E$ as in the bulk. At equal density this reads
\begin{equation}
\lambda g_K\frac{3\varepsilon}{2\varepsilon+1}=\varepsilon-1=\lambda G,
\qquad g_K=G\,\frac{2\varepsilon+1}{3\varepsilon}.
\end{equation}
The two factors differ because the boundary conditions differ. For large $\varepsilon$, $g_K\to\tfrac23G$.

An error in $G$ also changes $\varepsilon$, with $d\varepsilon=(\varepsilon-1)\,d\ln G$. Thus
\begin{align}
\frac{d\ln g_K}{d\ln G}
&=1+(\varepsilon-1)\Bigl(\frac2{2\varepsilon+1}-\frac1\varepsilon\Bigr)\nonumber\\
&=1-\frac{\varepsilon-1}{\varepsilon(2\varepsilon+1)}.
\label{eq:factor}
\end{align}
For large $\varepsilon$ the relative errors of $g_K$ and $G$ agree.

\section{A numerical estimate}

Take round model parameters: $N=1000$ rigid dipoles of $\mu=2.0$~D in $V=30$~nm$^3$ at $\Theta=300$~K, with $G=3$, $\tau=10$~ps and $T=10$~ns. The rms dipole per component is $\sqrt{1000\times2^2\times3/3}=63.2$~D. With $\mu$ and $V$ converted to SI units, $\lambda=13.484$, so
\begin{align}
\varepsilon&=1+13.484\times3=41.45,\\
g_K&=3\times\frac{2\times41.45+1}{3\times41.45}=2.024 .
\end{align}
The run covers $T/\tau=1000$ correlation times, and
\begin{equation}
\sqrt{\frac{2\times10\ \mathrm{ps}}{3\times10\,000\ \mathrm{ps}}}=2.58\% .
\end{equation}
The standard error of $\varepsilon$ is $40.45\times0.0258=1.04$, and that of $G$ is 0.077. The factor (\ref{eq:factor}) is 0.9884, so the standard error of $g_K$ is $2.024\times0.9884\times0.0258=0.052$. The main results are $\varepsilon=41.5\pm1.0$ and $g_K=2.02\pm0.05$.

Uncorrelated dipoles have $g_K=1$. The part due to correlations is $g_K-1=1.02$, and the same absolute error is about 5\% of it. The weaker the correlations, the less the relative error of $g_K$ says about how well they are known.

Subtracting the run mean would bias the variance by $-0.20\%$, well below the random error. A relative error $\eta=1\%$ of the variance requires
\begin{equation}
T=\frac{2\tau}{3\eta^2}=\frac{2\times10\ \mathrm{ps}}{3\times10^{-4}}=66.7\ \mathrm{ns}.
\end{equation}
Sample size does not appear in (\ref{eq:law}) explicitly. At fixed $\tau$, a larger box increases $\langle|\mathbf M|^2\rangle$ and its sampling error in the same proportion; it does not shorten the run needed.

These figures describe sampling error alone. They contain no error of the interaction model, no finite-size effect and no uncertainty of $\tau$. The last is mild: the estimated error varies as $\sqrt\tau$, so a 20\% error in $\tau$ changes it by about 10\%.
